# How Much Surface Must Absorb for Half the Maximum Diffusive Capture?

**Question.** A sphere of radius $a$ sits in a still medium from which molecules diffuse to it. Its surface is inert except for $N$ separate, perfectly absorbing disks of radius $s=a/100$, spread over the whole sphere. What fraction of the surface must the disks cover for the sphere to capture half as much as if all of it absorbed, and how does that fraction scale with disk size?

**Answer.** The fraction follows from two diffusion problems, the whole sphere and a single disk, and from a rule for combining them.

## The two resistances

Let $D$ be the diffusivity and $c$ the concentration far away. In the steady state the concentration $C$ obeys $\nabla^2C=0$, with $C=0$ on absorbing surface and no normal flux on inert surface. It is convenient to use the depletion $u=c-C$, which vanishes far away and equals $c$ on absorbing surface.

If the whole sphere absorbs, $u=ca/r$. The inward flux density at $r=a$ is $D\,\partial C/\partial r=Dc/a$, and multiplying by the area gives

$$J_{\max}=4\pi a^2\,\frac{Dc}{a}=4\pi Dac .$$

Capture is proportional to radius, not to area. The resistance, depletion divided by capture rate, is $1/(4\pi Da)$.

Since $s\ll a$, one disk sees a nearly flat inert wall. A point sink of rate $q$ on such a wall draws through hemispheres, so $2\pi r^2D\,|du/dr|=q$ and $u=q/(2\pi Dr)$. Take the disk to be a sheet of such sinks with flux density

$$\sigma(\rho)=\frac{q}{2\pi s\sqrt{s^2-\rho^2}},\qquad \int_0^s\sigma\,2\pi\rho\,d\rho=\frac qs\Big[-\sqrt{s^2-\rho^2}\Big]_0^s=q .$$

This is the right density if it makes $u$ uniform on the disk. At a point a distance $p$ from the centre, use polar coordinates $(R,\varphi)$ about that point. The area element $R\,dR\,d\varphi$ cancels the $1/R$ of the point sink:

$$u=\frac{q}{4\pi^2Ds}\int_0^{2\pi}d\varphi\int\frac{dR}{\sqrt{s^2-\rho^2}},\qquad \rho^2=p^2+R^2+2pR\cos\varphi .$$

With $t=R+p\cos\varphi$ and $B^2=s^2-p^2\sin^2\varphi$, one has $s^2-\rho^2=B^2-t^2$. The inner integral runs from $t=p\cos\varphi$ to the rim at $t=B$, and equals $\pi/2-\arcsin(p\cos\varphi/B)$. The arcsine changes sign when $\varphi\to\varphi+\pi$, so it integrates to zero. What remains is $2\pi\cdot\pi/2=\pi^2$, whatever $p$ is:

$$u=\frac{q}{4Ds}.$$

Setting $u=c$ gives $q=4Dsc$ for an isolated disk. Its resistance is $1/(4Ds)$, and its capture too grows with radius, not area.

## Combining them

With $N$ disks and total capture $J$, each disk takes $q=J/N$ if all are equivalent. The depletion on a disk has two parts. All the disks together look from a distance like a uniform sink, which depletes the surface by $J/(4\pi Da)$. The disk's own capture adds $q/(4Ds)$. Their sum must equal $c$:

$$c=\frac{J}{4\pi Da}+\frac{J}{4DNs}.$$

Multiplying by $4\pi Da/J$ gives $J_{\max}/J=1+\pi a/(Ns)$, or

$$\frac{J}{J_{\max}}=\frac{Ns}{Ns+\pi a}.$$

For few disks this tends to $4DNsc$, the sum of isolated disks. For $Ns\gg\pi a$ it saturates at the full capture. Half capture requires equal resistances, $N=\pi a/s$. The covered fraction is

$$f=\frac{N\pi s^2}{4\pi a^2}=\frac{Ns^2}{4a^2}\quad\Longrightarrow\quad f_{1/2}=\frac{\pi s}{4a}.$$

For $s/a=0.01$, $N=314$ and $f_{1/2}=0.785\%$: **about 0.8 percent of the surface gives about half the capture.** Halving the disk radius doubles the number needed but halves the area needed.

A molecule near the sphere wanders back to the surface many times before it escapes, and so samples many places on it. At half capture each disk owns an area $4\pi a^2/N=4as$, so neighbours are about $2\sqrt{as}=0.2a$ apart, or 20 disk radii. They are far apart, yet together they remove nearly half the concentration at each other's position.

## How good is "half"?

The estimate smears the neighbours into a uniform sink. That sink also covers the disk's own cell, where there is no neighbour. For evenly spaced disks the cell has area $4\pi a^2/N$, roughly a patch of radius $b=2a/\sqrt N$. Its smeared sink has density $q/(\pi b^2)$ and depletes the centre by

$$\int_0^b\frac{q}{\pi b^2}\,\frac{2\pi\rho\,d\rho}{2\pi D\rho}=\frac{q}{\pi Db}=\frac{q\sqrt N}{2\pi Da}.$$

This must be subtracted from the right side of the balance for $c$. Multiplying again by $4\pi Da/J$, with $q=J/N$, gives

$$\frac{J_{\max}}{J}\approx1+\frac{\pi a}{Ns}-\frac{2}{\sqrt N}.$$

At $N=314$ the last term is $0.113$ and the captured fraction becomes $0.530$. For half capture, multiply $\pi a/(Ns)-2/\sqrt N=1$ by $N$ to get $N+2\sqrt N=\pi a/s$. Adding 1 to both sides completes the square, $(\sqrt N+1)^2=1+\pi a/s$, so $N\approx281$.

A sharper check treats every disk separately. Put $a=D=1$. A unit point sink on the sphere has flux density $\sum_l\frac{2l+1}{4\pi}P_l(x)$, where $x$ is the cosine of the angle from the sink. A mode $u=Ar^{-(l+1)}P_l$ carries inward flux $-\partial u/\partial r=(l+1)AP_l$ at $r=1$, so each flux component is divided by $l+1$ to give the depletion:

$$G=\frac1{4\pi}\Big[2\sum_lP_l-\sum_l\frac{P_l}{l+1}\Big].$$

Both sums come from $\sum_l t^lP_l(x)=(1-2tx+t^2)^{-1/2}$. At $t\to1$ it gives $1/d$, where $d=\sqrt{2-2x}$ is the chord. Integrated over $t$ from 0 to 1 it gives $\ln\frac{1-x+d}{1-x}=\ln(1+2/d)$, because $1-x=d^2/2$. Hence

$$G(d)=\frac{1}{4\pi}\Big[\frac2d-\ln\Big(1+\frac2d\Big)\Big].$$

The first term is the flat-wall sink $1/(2\pi d)$. The logarithm is the effect of curvature, and it lowers a disk's own resistance. To leading order this change is the average of $-\ln(2/d)/(4\pi)$ over pairs of points weighted by $\sigma$, since a small readjustment of $\sigma$ enters only at second order. With $\zeta=\sqrt{1-\rho^2/s^2}$ the weight $\sigma\,2\pi\rho\,d\rho/q$ is uniform in $\zeta$ on $[0,1]$. The angular average of $\ln d$ for two points is the logarithm of the larger radius, which belongs to the smaller $\zeta$, called $m$, with probability density $2(1-m)$. Therefore

$$\langle\ln d\rangle=\ln s+\int_0^1(1-m)\big[\ln(1-m)+\ln(1+m)\big]dm=\ln s+2\ln2-\tfrac32,$$

the two parts of the integral being $-\tfrac14$ and $2\ln2-\tfrac54$. The resistance of one disk is then

$$R=\frac1{4s}-\frac{1}{4\pi}\Big[\ln\frac1{2s}+\frac32\Big].$$

For $s=0.01$ this is $25.000-0.431=24.569$. A numerical solution with a flexible flux density on the disk also gives $24.569$, so the flat-wall value is 2 percent too high.

The rates $q_i$ now follow from $Rq_i+\sum_{j\ne i}G(d_{ij})q_j=1$, with $c=1$. Treating neighbours as points is justified here: for 314 evenly spaced disks their depletion differs between the centre and the rim of a disk by at most $4\times10^{-4}c$ at the points sampled. Scattered disks can nearly touch, so for them it is a rougher approximation. The results at $s/a=0.01$ are:

- 314 evenly spaced disks capture a fraction $0.535$; the cell correction gave $0.530$.
- Evenly spaced disks reach half at $N=276$, a coverage of $0.69\%$.
- 314 disks scattered at random without overlap capture $0.514$ on average over 12 layouts, with a standard deviation of $0.003$; over 120 layouts the mean settles at $0.513$ with a standard deviation of $0.002$.

Scattered disks lie nearer to one half because a neighbour is excluded only within $2s$, not from a whole cell. The integral above, with the same sink density but radius $2s$, lowers $J_{\max}/J$ by $2s/a=0.02$ instead of $0.113$. That alone would give $0.505$; most of the remaining excess comes from the lower resistance of a disk on a curved surface and from unequal capture rates among the disks. With $Ns=\pi a$ held fixed, even layouts of 100, 314 and 1256 disks capture $0.565$, $0.535$ and $0.517$. The excess over one half shrinks roughly as $1/\sqrt N$, as the cell correction predicts. The simple estimate is thus the limit of many small disks spread over the whole sphere, and at one percent radius its error in the captured fraction is at most a few hundredths. Disks gathered on one side compete more strongly and capture less.

## Pinholes in a barrier coat

Consider a silicon bead of radius 5 mm under a coat taken as inert, with 314 pinholes of radius 50 µm. The coat is much thinner than this radius. It sits at 1400 K in 760 Torr of argon containing 0.01 Torr of oxygen. In active oxidation, $2\mathrm{Si}+\mathrm{O_2}\to2\mathrm{SiO}$, the product leaves as gas and the silicon stays bare, so a pinhole can remain a sink. This holds only below a threshold oxygen pressure, which rises with temperature; above it a solid oxide film forms. The conditions here are assumed to lie below the threshold, but the margin is small. SiO at a pinhole builds up to about twice the far oxygen pressure. Comparing this with the equilibrium SiO pressure over Si and SiO₂ puts the threshold roughly at 0.02 to 0.03 Torr at 1400 K, and below 0.01 Torr at 1350 K. With $D=2.8$ cm²/s, a rough value, and $c=p/(k_BT)=6.90\times10^{13}$ cm⁻³,

$$J_{\max}=4\pi(2.8)(0.5)(6.90\times10^{13})=1.21\times10^{15}\ \text{molecules/s}.$$

The pinholes capture about half, $6.1\times10^{14}$ molecules/s. A coat that covers 99.2 percent of the bead therefore only halves the oxygen uptake, as long as gas diffusion controls the rate and the SiO does not burn near the bead.

Perfect absorption is also an assumption, and its effect can be estimated. Let an oxygen molecule react with probability $\gamma$ per impact, let $v=962$ m/s be the mean speed, and let $C$ now be the concentration at the surface. A net flux $F$ raises the impact rate to $vC/4+F/2$, so $F=\gamma(vC/4+F/2)$, or $F=\gamma vC/[4(1-\gamma/2)]$. For a disk of area $\pi s^2$ the corresponding resistance, relative to $1/(4Ds)$, is

$$\kappa=\frac{16D(1-\gamma/2)}{\pi\gamma vs}.$$

Adding it in series is an estimate, since the flux is not uniform over the disk; at $\gamma=0.1$ it makes the disk resistance a few percent too low. In this estimate the captured fraction falls from $0.500$ to $0.496$ for $\gamma=1$, where $\kappa=0.015$, and to $0.438$ for $\gamma=0.1$, where $\kappa=0.28$. With the uneven flux included, the two values become $0.494$ and $0.429$. In the series estimate, half capture needs $f=\pi s(1+\kappa)/(4a)$, or about $1.0\%$ for $\gamma=0.1$. Because $\kappa s$ does not depend on $s$, shrinking the disks cannot bring the coverage to zero: for $\gamma=0.1$ it levels off near $0.28\times0.785\%$, or about $0.2\%$. The diffusive law $f_{1/2}\propto s$ also requires $s$ to be much larger than the mean free path, here about 0.4 to 0.5 µm between collisions, or 0.9 µm if taken as $3D/v$. Capture by pinholes much smaller than that is governed by impact rates.

Each oxygen molecule removes two silicon atoms, so with $5.0\times10^{22}$ atoms per cm³ of silicon the pits deepen at about 10 nm/s, averaged over the opening; for perfect absorption the centre deepens about half as fast and the rim faster. The mean depth reaches $h=s/10$ in about 510 s. Starting from uniform gas, the capture begins above its steady value. At half capture it is still about 25 percent too high after $a^2/D=0.09$ s, and the relative excess then decays slowly, as $a/(2\sqrt{\pi Dt})$. By 510 s it is only about 0.4 percent, so the steady treatment holds. If only a flat pit floor reacted, the column of gas above it would by itself add $h/(D\pi s^2)$, a fraction $4h/(\pi s)=0.13$ of the disk resistance. The changed flux pattern at the mouth raises the total increase to about 0.16. Gas flow must stay well below $D/a=5.6$ cm/s. Each oxygen molecule consumed releases two of SiO, so there is a net outward flow of gas. It lowers the capture by a fraction of about half the oxygen mole fraction, which is of order $10^{-5}$.

A real coat may itself be attacked at this temperature, which would enlarge the openings. The SiO may also burn in the gas and consume more oxygen. With an assumed collision cross-section of 0.5 nm² and the far oxygen concentration, an SiO molecule meets about 0.4 oxygen molecules in the time $s^2/D$, but about 3900 in $a^2/D$. Neglecting this reaction therefore requires a probability per collision very far below $1/3900$. The model assumes this; it is not shown to hold for real SiO. The margin must be wide because the loss of capture falls only roughly as the square root of that probability. If SiO burns to SiO₂ and diffuses as fast as oxygen, a probability one hundredth of $1/3900$ still lowers the capture by about 4 percent. The numerical output below lists the values used here.

## Table of computed values

```
Disk radius / sphere radius: 0.010
Ideal number pi a/s: 314.16; whole number used: 314
Covered fraction: 0.785 %
Estimated captured fraction: 0.4999
Largest kernel mode error, l=0..6: 6.2e-11
Single-disk resistance, units 1/(D a):
  flat 25.000, curved formula 24.569
  resolved solution 24.569
Even disks, coupled equations: 0.5345
Even disks, cell-corrected formula: 0.5298
Max neighbour variation on a disk, units c: 4.2e-04
N=100, s/a=0.03142: captured fraction 0.5654
N=314, s/a=0.01001: captured fraction 0.5347
N=1256, s/a=0.00250: captured fraction 0.5165
Even disks needed for half: 276
  cell-corrected prediction: 280.7
  covered fraction: 0.690 %
Random disks, mean of 12: 0.5135
  standard deviation: 0.0026
Bead radius: 5.0 mm
Pinhole radius: 50 um
Temperature: 1400 K
Total pressure: 760 Torr; oxygen: 0.01 Torr
Diffusivity (rough input): 2.8 cm2/s
Oxygen concentration: 6.897e+13 cm^-3
Maximum capture: 1.213e+15 molecules/s
Estimated pinhole capture: 6.066e+14 molecules/s
Mean oxygen speed: 962 m/s
Mean free path 3D/v: 0.87 um
Mean free path / pinhole radius: 0.0175
Reaction probability 1.0: resistance ratio 0.0148, fraction 0.4962
Reaction probability 0.1: resistance ratio 0.2815, fraction 0.4382
Relative net-flow correction: 6.6e-06
Settling time a^2/D: 0.089 s
Silicon density (rough input): 5.0e+22 cm^-3
Pit deepening speed: 9.84 nm/s
Time to pit depth s/10: 508 s
Gas speed D/a for convection: 5.6 cm/s
SiO-O2 cross-section (assumed): 0.5 nm2
SiO-O2 collisions in s^2/D: 0.39
SiO-O2 collisions in a^2/D: 3895
```
